# The Lorenz ratio at a node of the transport distribution: test program

```python
"""Lorenz ratio for a transport distribution Sigma(E) = C |E|^n with the
chemical potential at its zero (noninteracting electrons, elastic scattering).
Result under test:  L/L0 = (3/pi^2) M(n+2)/M(n),
  M(s) = integral |x|^s / (4 cosh^2(x/2)) dx = 2 Gamma(s+1) eta(s),
  eta = alternating zeta function, L0 = (pi^2/3)(kB/e)^2, x = E/(kB T).
This gives 1 for n=0, 27 zeta(3)/(2 pi^2 ln 2) for n=1 and 21/5 for n=2.
Example: neutral graphene with a constant scattering time tau."""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import expit

WF = np.pi**2 / 3          # Lorenz number in units of (kB/e)^2


def moment(s):
    """Closed form of M(s)."""
    return float(2 * mp.gamma(s + 1) * mp.altzeta(s))


def moment_quad(s):
    """M(s) from its definition, by quadrature."""
    g = lambda x: x**s / (2 * mp.cosh(x / 2)**2)
    return float(mp.quad(g, [0, 1, 5, 15, 40, 100]))


def transport(sigma, mu=0.0, nodes=600):
    """Return L/L0, the thermal average of sigma, and the mean of x.
    Energies and mu are in units of kB T."""
    u, w = np.polynomial.legendre.leggauss(nodes)
    e = 50 * (u + 1)
    energy = np.concatenate([e, -e])
    weight = np.concatenate([w, w]) * 50
    x = energy - mu
    p = weight * sigma(energy) / (4 * np.cosh(x / 2)**2)
    k0, k1, k2 = p.sum(), (p * x).sum(), (p * x**2).sum()
    return (k2 / k0 - (k1 / k0)**2) / WF, k0, k1 / k0


def boltzmann_cone(n, mu):
    """Dirac cone in momentum space, hbar = v = e = kB = T = 1 and
    tau = k^(n-1). The Fermi function is differentiated numerically;
    zero electric current is imposed. Returns L/L0 and conductivity."""
    u, w = np.polynomial.legendre.leggauss(400)
    k = (30 * (u + 1))[:, None]
    angle = (2 * np.pi * (np.arange(16) + 0.5) / 16)[None, :]
    area = (30 * w)[:, None] * k * 2 * np.pi / 16
    kx, ky, h = k * np.cos(angle), k * np.sin(angle), 1e-4
    tau = k**(n - 1)
    je = jt = qe = qt = 0.0
    for band in (1, -1):
        fermi = lambda q, t: expit(-(band * q - mu) / t)
        vx = band * np.cos(angle)
        df_dk = (fermi(np.hypot(kx + h, ky), 1.0)
                 - fermi(np.hypot(kx - h, ky), 1.0)) / (2 * h)
        df_dt = (fermi(k, 1 + h) - fermi(k, 1 - h)) / (2 * h)
        from_field = tau * df_dk          # unit electric field, charge -1
        from_grad = -tau * vx * df_dt     # unit temperature gradient
        heat = band * k - mu
        je -= np.sum(area * vx * from_field)
        jt -= np.sum(area * vx * from_grad)
        qe += np.sum(area * heat * vx * from_field)
        qt += np.sum(area * heat * vx * from_grad)
    field = -jt / je
    kappa = -(qt + field * qe)
    return kappa / je / WF, je * 4 / (2 * np.pi)**2


def kubo_closed(e, width):
    """Dirac sheet conductivity in e^2/h, fourfold degenerate,
    constant level half-width, no vertex correction."""
    r = e / width
    return 2 / np.pi * (1 + (r + 1 / r) * np.arctan(r))


def kubo_matrix(e, width):
    """Same quantity from explicit 2x2 Green functions."""
    sx = np.array([[0, 1], [1, 0]], complex)
    sy = np.array([[0, -1j], [1j, 0]])
    u, w = np.polynomial.legendre.leggauss(400)
    u, w = (u + 1) / 2, w / 2
    k, wk = u / (1 - u), w / (1 - u)**2
    total = 0.0
    for a in 2 * np.pi * (np.arange(8) + 0.5) / 8:
        ham = k[:, None, None] * (np.cos(a) * sx + np.sin(a) * sy)
        green = np.linalg.inv((e + 1j * width) * np.eye(2) - ham)
        spec = 1j * (green - green.conj().transpose(0, 2, 1)) / (2 * np.pi)
        tr = np.trace(sx @ spec @ sx @ spec, axis1=1, axis2=2).real
        total += np.sum(wk * k * tr) * 2 * np.pi / 8
    return 2 * total


# ---- tests of the general result ----
for s in (0.5, 1, 2, 2.5, 3, 4):
    assert abs(moment_quad(s) / moment(s) - 1) < 1e-8
assert abs(moment_quad(0) - 1) < 1e-10
assert abs(moment_quad(1) - 2 * np.log(2)) < 1e-8
assert abs(moment_quad(3) - 9 * float(mp.zeta(3))) < 1e-7
assert abs(moment_quad(4) - 7 * np.pi**4 / 15) < 1e-7
ratio = {n: moment(n + 2) / moment(n) / WF for n in (0, 1, 2)}
for n in (1, 2):
    cone, cond = boltzmann_cone(n, 0.0)
    assert abs(cone / ratio[n] - 1) < 1e-6
    assert abs(cond * np.pi / moment(n) - 1) < 1e-6
    power = lambda e, n=n: np.abs(e)**n
    shifted = boltzmann_cone(n, 0.7)[0]
    assert abs(shifted / transport(power, 0.7)[0] - 1) < 1e-6
    assert abs(transport(power, 50.0)[0] - 1) < 0.01
assert abs(transport(lambda e: np.ones_like(e))[0] - 1) < 1e-9
assert abs(boltzmann_cone(1, 0.0)[0] - 2.37) < 0.005
assert abs(boltzmann_cone(2, 0.0)[0] - 4.2) < 1e-5

print("General result (kB/e)^2 = %.4e V^2/K^2" % (sc.k / sc.e)**2)
L0 = WF * (sc.k / sc.e)**2
print("L0 = %.4e W Ohm/K^2" % L0)
for s in range(5):
    print("M(%d) = %.5f" % (s, moment(s)))
for n in (0, 1, 2):
    print("n=%d: mean x^2 = %.4f, L/L0 = %.4f" % (n, ratio[n] * WF, ratio[n]))
for n in (1, 2):
    one = transport(lambda e: np.where(e > 0, np.abs(e)**n, 0.0))[0]
    counter = (moment(n + 1) / moment(n))**2 / WF
    assert abs(one + counter - ratio[n]) < 1e-8
    print("n=%d: one band alone L/L0 = %.4f, counterflow part = %.4f"
          % (n, one, counter))

# ---- neutral graphene on silica, rough typical parameters ----
T, v, tau = 300.0, 1.0e6, 1.0e-13
kT = sc.k * T
meV = 1e-3 * sc.e
scale = sc.e**2 * tau * kT / (np.pi * sc.hbar**2)   # sigma(E) at E = kT
linear = lambda e: scale * np.abs(e)
lor, sheet, _ = transport(linear)
shift = abs(transport(linear, nodes=300)[0] - lor)
assert shift < 1e-8
kappa = lor * L0 * sheet * T
density = 1e16
fermi_energy = sc.hbar * v * np.sqrt(np.pi * density)
mobility = sc.e * tau * v**2 / fermi_energy
print("Graphene: T = %.0f K, v = %.1e m/s, tau = %.2f ps"
      % (T, v, tau * 1e12))
print("kB T = %.2f meV" % (kT / meV))
print("mobility at 1e12 cm^-2 = %.0f cm2/Vs" % (mobility * 1e4))
print("sheet conductivity = %.4f mS" % (sheet * 1e3))
print("electronic sheet heat conductance = %.3f nW/K" % (kappa * 1e9))
print("same with L = L0: %.3f nW/K" % (L0 * sheet * T * 1e9))
print("L = %.3e W Ohm/K^2" % (lor * L0))
print("shift of L/L0 on halving the quadrature nodes = %.1e" % shift)

# ---- size of neglected effects ----
for e, g in ((0.3, 0.5), (2.0, 0.5), (1.0, 1.0)):
    assert abs(kubo_matrix(e, g) / kubo_closed(e, g) - 1) < 1e-6
width = sc.hbar / (2 * tau) / kT
quantum = sc.e**2 / sc.h
far = quantum * kubo_closed(1000 * width, width)
assert abs(far / (scale * 1000 * width) - 1) < 0.01
broad, sheet_b, _ = transport(lambda e: quantum * kubo_closed(e, width))
print("level half-width hbar/(2 tau) = %.2f meV, over kB T = %.3f"
      % (width * kT / meV, width))
print("with broadening: L/L0 = %.3f, sheet conductivity = %.4f mS"
      % (broad, sheet_b * 1e3))
for offset in (10.0, 50.0):
    off, _, mean = transport(linear, offset * meV / kT)
    print("offset mu = %.0f meV: L/L0 = %.3f, subtracted mean^2 part = %.3f"
          % (offset, off, mean**2 / WF))
rho = 30.0
acoustic = transport(lambda e: linear(e) / (1 + rho * linear(e)))[0]
print("acoustic phonons, rough %.0f Ohm: L/L0 = %.3f" % (rho, acoustic))
# The share below is not the scattering strength: carriers with |E| under
# the phonon energy also emit and absorb phonons by crossing between bands.
optical = 200.0
cut = optical * meV / kT
tail = mp.quad(lambda x: x**3 / (2 * mp.cosh(x / 2)**2), [cut, 20, 40, 100])
print("heat-integral share above rough optical phonon %.0f meV = %.1f %%"
      % (optical, 100 * float(tail) / moment(3)))
bulk, thickness = 600.0, 0.34e-9
lattice = bulk * thickness
print("lattice, rough %.0f W/(m K) times %.2f nm: %.0f nW/K"
      % (bulk, thickness * 1e9, lattice * 1e9))
print("electronic over lattice heat = %.1f %%" % (100 * kappa / lattice))
eps = 2.5
alpha = sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps * sc.hbar * v)
tau_ee = sc.hbar / (alpha**2 * kT)
print("permittivity (rough) = %.1f, coupling alpha = %.2f" % (eps, alpha))
print("electron-electron time, order of magnitude = %.3f ps"
      % (tau_ee * 1e12))
print("tau/tau_ee = %.1f" % (tau / tau_ee))
print("product of width/kBT and tau/tau_ee = %.2f" % (width * tau / tau_ee))
print("all assertions hold")
```

Running it gives:

```
General result (kB/e)^2 = 7.4258e-09 V^2/K^2
L0 = 2.4430e-08 W Ohm/K^2
M(0) = 1.00000
M(1) = 1.38629
M(2) = 3.28987
M(3) = 10.81851
M(4) = 45.45758
n=0: mean x^2 = 3.2899, L/L0 = 1.0000
n=1: mean x^2 = 7.8039, L/L0 = 2.3721
n=2: mean x^2 = 13.8174, L/L0 = 4.2000
n=1: one band alone L/L0 = 0.6602, counterflow part = 1.7119
n=2: one band alone L/L0 = 0.9130, counterflow part = 3.2870
Graphene: T = 300 K, v = 1.0e+06 m/s, tau = 0.10 ps
kB T = 25.85 meV
mobility at 1e12 cm^-2 = 8572 cm2/Vs
sheet conductivity = 0.4219 mS
electronic sheet heat conductance = 7.334 nW/K
same with L = L0: 3.092 nW/K
L = 5.795e-08 W Ohm/K^2
shift of L/L0 on halving the quadrature nodes = 7.7e-14
level half-width hbar/(2 tau) = 3.29 meV, over kB T = 0.127
with broadening: L/L0 = 2.335, sheet conductivity = 0.4295 mS
offset mu = 10 meV: L/L0 = 2.268, subtracted mean^2 part = 0.042
offset mu = 50 meV: L/L0 = 1.245, subtracted mean^2 part = 0.305
acoustic phonons, rough 30 Ohm: L/L0 = 2.334
heat-integral share above rough optical phonon 200 meV = 5.6 %
lattice, rough 600 W/(m K) times 0.34 nm: 204 nW/K
electronic over lattice heat = 3.6 %
permittivity (rough) = 2.5, coupling alpha = 0.88
electron-electron time, order of magnitude = 0.033 ps
tau/tau_ee = 3.0
product of width/kBT and tau/tau_ee = 0.38
all assertions hold
```
